# Shubnikov-de Haas Frequency of a Spin-Degenerate Two-Dimensional Electron Gas: a numerical check

```python
"""
Result under test: the fundamental Shubnikov-de Haas frequency of a
spin-degenerate single subband is F = h n / (2 e), about 207 T at 1e13 cm^-2.
n: total sheet density, B: normal magnetic field, F: frequency in 1/B,
m*: effective mass, w_c = e B / m*: cyclotron frequency, E_F: Fermi energy.
Independent roads: lattice diagonalization for the Landau degeneracy, and a
simulated field sweep at fixed density for the frequency.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.signal import find_peaks
from scipy.special import ndtr, ai_zeros

h, hbar, e, m_e, k_B = sc.h, sc.hbar, sc.e, sc.m_e, sc.k

# Inputs: rough typical values for a GaN channel
density_cm2 = 1e13
n = density_cm2 * 1e4                 # m^-2
mass_ratio = 0.22
g_factor = 2.0
mu_quantum = 0.2                      # m^2/Vs
mu_transport = 1.0                    # m^2/Vs
temperature = 2.0                     # K
B_low, B_high, B_ref = 6.0, 14.0, 10.0
eps_r = 10.4
rashba = 0.6e-3                       # eV nm
tilt_deg = 5.0
mass = mass_ratio * m_e
tau_q = mu_quantum * mass / e


def frequency(sheet_density):
    return h * sheet_density / (2 * e)


F = frequency(n)


# Landau degeneracy: square lattice on a torus pierced by whole flux quanta
def torus_levels(size, flux_quanta):
    phi = flux_quanta / size**2
    H = np.zeros((size**2, size**2), complex)
    for x in range(size):
        for y in range(size):
            here = x * size + y
            right = ((x + 1) % size) * size + y
            up = x * size + (y + 1) % size
            seam = -phi * size * y if x == size - 1 else 0.0
            H[right, here] -= np.exp(2j * np.pi * seam)
            H[here, right] -= np.exp(-2j * np.pi * seam)
            H[up, here] -= np.exp(2j * np.pi * phi * x)
            H[here, up] -= np.exp(-2j * np.pi * phi * x)
    return np.linalg.eigvalsh(H)


lattice_size = 24
lattice_counts = {}
for quanta in (3, 5):
    levels = torus_levels(lattice_size, quanta)
    jumps = np.where(np.diff(levels) > 0.02)[0][:3] + 1
    lattice_counts[quanta] = jumps
    assert list(jumps) == [quanta, 2 * quanta, 3 * quanta]
    # hbar w_c in units of the hopping energy, for the band-bottom mass
    spacing_theory = 4 * np.pi * quanta / lattice_size**2
    spacing_found = levels[quanta] - levels[0]
    assert abs(spacing_found / spacing_theory - 1) < 0.05  # lattice correction

# Simulated sweep at fixed density
inv_B = np.linspace(1 / B_high, 1 / B_low, 450)
thermal_x = np.linspace(-10, 10, 17)
thermal_w = 0.25 / np.cosh(thermal_x / 2)**2
thermal_w /= thermal_w.sum()


def sweep(sheet_density, m_eff, spin_ratio):
    """Thermally averaged density of states at the chemical potential,
    relative to zero field; spin_ratio = spin splitting / (hbar w_c)."""
    B = 1 / inv_B
    spacing = hbar * e * B / m_eff / e                       # eV
    width = np.sqrt(spacing * hbar / e / (2 * np.pi * tau_q))
    ladder = np.arange(60) + 0.5
    shift = (k_B * temperature / e * thermal_x)[None, :, None]

    def arguments(mu, spin):
        lev = spacing[:, None] * (ladder + spin * spin_ratio / 2)
        return (mu[:, None, None] + shift - lev[:, None, :]) \
            / width[:, None, None]

    def total(mu):
        s = sum(ndtr(arguments(mu, sp)).sum(axis=2) @ thermal_w
                for sp in (-1, 1))
        return e * B / h * s

    lo, hi = np.zeros_like(B), np.full_like(B, 0.4)
    for _ in range(38):
        mid = (lo + hi) / 2
        low = total(mid) < sheet_density
        lo, hi = np.where(low, mid, lo), np.where(low, hi, mid)
    mu = (lo + hi) / 2
    dos = 0
    for sp in (-1, 1):
        a = arguments(mu, sp)
        dos = dos + np.exp(-a**2 / 2).sum(axis=2) @ thermal_w
    dos = dos * e * B / h / (width * np.sqrt(2 * np.pi))     # 1/(eV m^2)
    return dos / (m_eff * e / (np.pi * hbar**2))


trial_F = np.arange(60, 600, 0.2)
fourier = np.exp(-2j * np.pi * np.outer(trial_F, inv_B))


def spectrum(signal):
    return np.abs(fourier @ (np.hanning(len(signal))
                             * (signal - signal.mean())))


spin_ratio = g_factor * mass_ratio / 2
signal = sweep(n, mass, 0.0)
spec = spectrum(signal)
F_spec = trial_F[spec.argmax()]
assert abs(F_spec / F - 1) < 0.01

peaks, _ = find_peaks(signal)
left, mid_v, right_v = signal[peaks - 1], signal[peaks], signal[peaks + 1]
step = inv_B[1] - inv_B[0]
peak_x = inv_B[peaks] + step * 0.5 * (left - right_v) \
    / (left - 2 * mid_v + right_v)
slope, start = np.polyfit(np.arange(len(peak_x)), peak_x, 1)
F_fan = 1 / slope
phase = (start * F_fan) % 1
assert abs(F_fan / F - 1) < 0.003
assert abs(phase - 0.5) < 0.05

# Mass drops out, density does not
F_light = trial_F[spectrum(sweep(n, 0.15 * m_e, 0.0)).argmax()]
F_half = trial_F[spectrum(sweep(n / 2, mass, 0.0)).argmax()]
assert abs(F_light / F - 1) < 0.01
assert abs(F_half / frequency(n / 2) - 1) < 0.01

# Spin splitting: amplitude changes, frequency stays; at 1/2 it doubles
spec_spin = spectrum(sweep(n, mass, spin_ratio))
F_spin = trial_F[spec_spin.argmax()]
F_cancel = trial_F[spectrum(sweep(n, mass, 0.5)).argmax()]
spin_factor = np.cos(np.pi * spin_ratio)
spin_found = spec_spin.max() / spec.max()
assert abs(F_spin / F - 1) < 0.01
assert abs(F_cancel / (2 * F) - 1) < 0.01
# fixed density adds a third-order amplitude correction of a few per cent
assert abs(spin_found / spin_factor - 1) < 0.06


# Thermal factor against its defining integral
def thermal_factor(T, B):
    X = 2 * np.pi**2 * k_B * T * mass / (hbar * e * B)
    return X / np.sinh(X)


for T_test in (2.0, 10.0):
    t = k_B * T_test * mass / (hbar * e * B_ref)
    integral = quad(lambda x: np.cos(2 * np.pi * t * x)
                    / (4 * np.cosh(x / 2)**2), -40, 40, limit=400)[0]
    assert abs(integral - thermal_factor(T_test, B_ref)) < 1e-6

# Fermi circle and energies
k_F = np.sqrt(2 * np.pi * n)
E_F = hbar**2 * k_F**2 / (2 * mass) / e                      # eV
cyclotron = hbar * B_ref / mass                              # eV
assert abs(E_F / cyclotron - F / B_ref) < 1e-9 * F
assert abs(hbar * k_F**2 / (2 * e) - F) < 1e-9 * F

# Hartree subbands: hard wall at z = 0, residual field deep in the buffer
kin = hbar**2 / (2 * mass) / e * 1e18                        # eV nm^2
n_nm = n * 1e-18
dos_nm = 1 / (2 * np.pi * kin)                               # both spins
coulomb = e / (sc.epsilon_0 * eps_r) * 1e9                   # eV nm
dz = 0.1
z = dz * np.arange(1, 301)
kernel = coulomb * dz * np.minimum.outer(z, z)


def bound_states(potential, count):
    off = np.full(len(z) - 1, -kin / dz**2)
    E, psi = eigh_tridiagonal(2 * kin / dz**2 + potential, off,
                              select='i', select_range=(0, count - 1))
    return E, psi**2 / dz


def fill(E):
    for k in range(1, len(E) + 1):
        mu = (n_nm / dos_nm + E[:k].sum()) / k
        if k == len(E) or mu <= E[k]:
            break
    return dos_nm * np.clip(mu - E, 0, None)


def hartree(field, single):
    """field in V/nm; single=True keeps all electrons in the first subband."""
    V = field * z + kernel @ (n_nm * z**2 * np.exp(-1.3 * z) * 1.3**3 / 2)
    mix = 0.3 if single else 0.03
    for _ in range(4000):
        E, prob = bound_states(V, 2 if single else 6)
        occ = np.array([n_nm, 0.0]) if single else fill(E)
        change = field * z + kernel @ (prob @ occ) - V
        if np.abs(change).max() < 1e-6:
            break
        V = V + mix * change
    assert np.abs(change).max() < 1e-6
    return E, occ


airy = -ai_zeros(2)[0] * (kin * 0.1**2)**(1 / 3)
assert np.allclose(bound_states(0.1 * z, 2)[0], airy, rtol=0.01)


def subband_gap(field):
    E, _ = hartree(field, True)
    return E[1] - E[0]


field_weak, field_strong = 0.002, 0.05                       # V/nm
gap_weak, gap_strong = subband_gap(field_weak), subband_gap(field_strong)
assert gap_weak < E_F < gap_strong
field_limit = brentq(lambda f: subband_gap(f) - E_F,
                     field_weak, field_strong, xtol=1e-5)
E_multi, occ_multi = hartree(field_weak, False)
assert abs(occ_multi.sum() / n_nm - 1) < 1e-9
assert occ_multi[1] > 0
F_first = frequency(occ_multi[0] * 1e18)

# Rashba splitting: two Fermi circles at the same total density


def circles(E):
    root = np.sqrt(rashba**2 + 4 * kin * E)
    return (root + rashba) / (2 * kin), (root - rashba) / (2 * kin)


E_r = brentq(lambda E: sum(k**2 for k in circles(E)) / (4 * np.pi) - n_nm,
             1e-3, 1.0)
k_out, k_in = circles(E_r)
F_split = hbar * (k_out**2 - k_in**2) * 1e18 / (2 * e)
rashba_energy = 2 * rashba * k_F * 1e-9                      # eV
assert abs(F_split / (mass * rashba_energy / hbar) - 1) < 0.01
resolution = 1 / (1 / B_low - 1 / B_high)

print(f"Sheet density: {density_cm2:.1e} cm^-2 = {n:.1e} m^-2")
print(f"h: {h:.6e} J s;  e: {e:.6e} C")
print(f"h/(2e): {h/(2*e):.5e} Wb")
print(f"SdH frequency F: {F:.2f} T")
print(f"Period 1/F: {1/F:.6f} 1/T")
print(f"Wrong answer without spin factor: {2*F:.1f} T")
print(f"Density per tesla of F: {2*e/h*1e-4:.4e} cm^-2")
print(f"Torus, 3 flux quanta, states below gaps: {lattice_counts[3]}")
print(f"Torus, 5 flux quanta, states below gaps: {lattice_counts[5]}")
print(f"Mass: {mass_ratio} m_e;  g factor: {g_factor}")
print(f"Quantum mobility: {mu_quantum*1e4:.0f} cm2/Vs")
print(f"Transport mobility: {mu_transport*1e4:.0f} cm2/Vs")
print(f"Temperature: {temperature} K; sweep {B_low} to {B_high} T")
print(f"Fermi wavenumber: {k_F*1e-9:.4f} 1/nm")
print(f"Fermi energy: {E_F*1e3:.1f} meV")
print(f"Landau spacing at {B_ref} T: {cyclotron*1e3:.3f} meV")
print(f"States per level with spin, {B_ref} T: {2*e*B_ref/h*1e-4:.3e} cm^-2")
print(f"Filled spin-degenerate levels at {B_ref} T: {F/B_ref:.2f}")
print(f"Hall resistance at {B_ref} T: {B_ref/(n*e):.1f} ohm")
print(f"w_c tau (transport) at {B_ref} T: {mu_transport*B_ref:.1f}")
print(f"Oscillations in sweep: {F/resolution:.1f}")
print(f"Maxima found: {len(peak_x)}")
print(f"F from maxima: {F_fan:.2f} T; index offset {phase:.3f}")
print(f"F from spectrum: {F_spec:.1f} T")
print(f"F from spectrum, mass 0.15 m_e: {F_light:.1f} T")
print(f"F from spectrum, half density: {F_half:.1f} T")
print(f"Spin splitting / Landau spacing: {spin_ratio:.3f}")
print(f"F with this spin splitting: {F_spin:.1f} T")
print(f"Spin amplitude factor: {spin_factor:.3f}; sweep {spin_found:.3f}")
print(f"Leading frequency at splitting ratio 1/2: {F_cancel:.1f} T")
print(f"Disorder factor at {B_ref} T: {np.exp(-np.pi/(mu_quantum*B_ref)):.3f}")
print(f"Thermal factor, 2 K, {B_ref} T: {thermal_factor(2.0, B_ref):.3f}")
print(f"Thermal factor, 300 K, {B_ref} T: {thermal_factor(300., B_ref):.1e}")
print(f"Relative permittivity: {eps_r}")
print(f"Weak residual field: {field_weak*10:.2f} MV/cm")
print(f"  subband spacing, one subband forced: {gap_weak*1e3:.1f} meV")
print(f"Strong residual field: {field_strong*10:.2f} MV/cm")
print(f"  subband spacing, one subband: {gap_strong*1e3:.1f} meV")
print(f"Field needed for a single subband: {field_limit*10:.3f} MV/cm")
print(f"Weak field, first subband: {occ_multi[0]*1e14:.3e} cm^-2")
print(f"Weak field, second subband: {occ_multi[1]*1e14:.3e} cm^-2")
print(f"Weak field, higher subbands: {occ_multi[2:].sum()*1e14:.3e} cm^-2")
print(f"Weak field, first-subband frequency: {F_first:.1f} T")
print(f"Rashba coefficient: {rashba*1e3:.2f} meV nm")
print(f"Rashba splitting at Fermi level: {rashba_energy*1e3:.2f} meV")
print(f"Rashba frequency splitting: {F_split:.2f} T")
print(f"Frequency resolution of sweep: {resolution:.1f} T")
F_tilt = F / np.cos(np.radians(tilt_deg))
print(f"F at {tilt_deg} degree tilt: {F_tilt:.2f} T")
print("ALL CHECKS PASSED")
```

It prints:

```
Sheet density: 1.0e+13 cm^-2 = 1.0e+17 m^-2
h: 6.626070e-34 J s;  e: 1.602177e-19 C
h/(2e): 2.06783e-15 Wb
SdH frequency F: 206.78 T
Period 1/F: 0.004836 1/T
Wrong answer without spin factor: 413.6 T
Density per tesla of F: 4.8360e+10 cm^-2
Torus, 3 flux quanta, states below gaps: [3 6 9]
Torus, 5 flux quanta, states below gaps: [ 5 10 15]
Mass: 0.22 m_e;  g factor: 2.0
Quantum mobility: 2000 cm2/Vs
Transport mobility: 10000 cm2/Vs
Temperature: 2.0 K; sweep 6.0 to 14.0 T
Fermi wavenumber: 0.7927 1/nm
Fermi energy: 108.8 meV
Landau spacing at 10.0 T: 5.262 meV
States per level with spin, 10.0 T: 4.836e+11 cm^-2
Filled spin-degenerate levels at 10.0 T: 20.68
Hall resistance at 10.0 T: 624.2 ohm
w_c tau (transport) at 10.0 T: 10.0
Oscillations in sweep: 19.7
Maxima found: 19
F from maxima: 206.76 T; index offset 0.493
F from spectrum: 206.8 T
F from spectrum, mass 0.15 m_e: 206.8 T
F from spectrum, half density: 103.4 T
Spin splitting / Landau spacing: 0.220
F with this spin splitting: 206.8 T
Spin amplitude factor: 0.771; sweep 0.782
Leading frequency at splitting ratio 1/2: 413.6 T
Disorder factor at 10.0 T: 0.208
Thermal factor, 2 K, 10.0 T: 0.934
Thermal factor, 300 K, 10.0 T: 1.5e-40
Relative permittivity: 10.4
Weak residual field: 0.02 MV/cm
  subband spacing, one subband forced: 62.5 meV
Strong residual field: 0.50 MV/cm
  subband spacing, one subband: 172.2 meV
Field needed for a single subband: 0.167 MV/cm
Weak field, first subband: 9.234e+12 cm^-2
Weak field, second subband: 7.657e+11 cm^-2
Weak field, higher subbands: 0.000e+00 cm^-2
Weak field, first-subband frequency: 190.9 T
Rashba coefficient: 0.60 meV nm
Rashba splitting at Fermi level: 0.95 meV
Rashba frequency splitting: 1.81 T
Frequency resolution of sweep: 10.5 T
F at 5.0 degree tilt: 207.57 T
ALL CHECKS PASSED
```
